**Landau-level absorption of graphene: Dirac formulas against a honeycomb lattice**

The program tests the energies $E_n=\operatorname{sgn}(n)\,\omega_1\sqrt{|n|}$, the rule $|n'|=|n|\pm1$, and the line strengths $W=(\omega_1/4)(\sqrt{n+1}\pm\sqrt n)$ for the intraband (+) and interband (−) transitions $\pm n\to n+1$ with $n\ge1$. Here $\omega_1=\sqrt2\,\hbar v/\ell$, $v$ is the Dirac speed, $\ell$ the magnetic length, and $W$ the conductivity in units of $e^2/\hbar$ integrated over photon energy. A nearest-neighbour lattice with Peierls phases is diagonalized near both valleys, and the program asserts that its energies, velocity elements, circular-polarization rule and line strengths agree with the formulas within stated tolerances. It also asserts that the largest forbidden squared velocity element falls in proportion to the field. A weak-pulse calculation tests the strengths of the lines $2\to3$ and $-2\to3$, and a zero-field momentum integral tests the total weight. The output gives an intraband-to-interband ratio of 9.899 from the Dirac formula and 9.890 from the lattice. The total weights of the neutral and doped lattice, 0.09647 and 0.09641 eV, lie close to the zero-field value of 0.09645 eV.

## Program and output

```python
"""Landau-level absorption of graphene: test of the Dirac-cone results
    E_n = sgn(n) w1 sqrt|n|,   w1 = sqrt(2) v / ell,
    allowed transitions |n'| = |n| +- 1,
    W(n->n+1)  = (w1/4)(sqrt(n+1) + sqrt(n))   intraband, n >= 1,
    W(-n->n+1) = (w1/4)(sqrt(n+1) - sqrt(n))   interband, n >= 1.
v: Dirac speed times hbar, ell: magnetic length, W: conductivity integrated
over photon energy, conductivity in units of e^2/hbar, both spins and valleys.
The formulas are compared with a honeycomb lattice in a magnetic field,
with a pulse-driven electron, and with a zero-field momentum integral.
Units inside: eV and angstrom, hbar = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

bond = 1.4        # angstrom
hopping = 3.0     # eV
ell = 80.0        # angstrom
nmax = 4          # levels -nmax ... nmax are computed
lattice_constant = np.sqrt(3) * bond
speed = 1.5 * bond * hopping
w1 = np.sqrt(2) * speed / ell


def lattice_levels(length, valley):
    """Energies and matrices of v_x and i*v_y for one valley (+1 or -1).

    Gauge A = (-B y, 0); at fixed k_x the lattice is a chain A,B,A,B,...
    The chain is cut so that its ends carry no zero-energy end state.
    """
    field = 1 / length**2
    rows = int(10 * length / (1.5 * bond))
    y_row = 1.5 * bond * np.arange(-rows, rows + 1)
    theta = valley * np.pi / 3 - field * y_row * lattice_constant / 2
    size = 2 * len(theta)
    hop = np.full(size - 1, -hopping)
    hop[0::2] = -2 * hopping * np.cos(theta)
    dy = np.full(size - 1, bond)
    dy[0::2] = bond / 2
    dhop_dk = np.zeros(size - 1)
    dhop_dk[0::2] = lattice_constant * hopping * np.sin(theta)
    part = slice(1, None) if valley == 1 else slice(None, -1)
    hop, dy, dhop_dk = hop[part], dy[part], dhop_dk[part]
    middle = len(hop) // 2
    energy, vec = eigh_tridiagonal(
        np.zeros(len(hop) + 1), hop, select="i",
        select_range=(middle - nmax, middle + nmax))
    upper_x = vec[:-1].T @ (dhop_dk[:, None] * vec[1:])
    upper_y = vec[:-1].T @ ((-hop * dy)[:, None] * vec[1:])
    return energy, upper_x + upper_x.T, upper_y - upper_y.T


# --- lattice against Dirac levels, selection rule and handedness ---
index = np.arange(-nmax, nmax + 1)
dirac_energy = np.sign(index) * w1 * np.sqrt(np.abs(index))
n_final, n_initial = np.abs(index)[:, None], np.abs(index)[None, :]
allowed = np.abs(n_final - n_initial) == 1
touches_zero = (n_final == 0) | (n_initial == 0)
expected_vx2 = np.where(allowed, np.where(touches_zero, 0.5, 0.25), 0.0)
expected_plus2 = np.where(n_final == n_initial + 1, 4 * expected_vx2, 0.0)

vx2_sum = np.zeros((2 * nmax + 1, 2 * nmax + 1))
forbidden = {}
energies = {}
for length in (ell, 2 * ell):
    worst = 0.0
    for valley in (1, -1):
        energy, vx, ivy = lattice_levels(length, valley)
        scale = ell / length
        assert np.allclose(energy, dirac_energy * scale, rtol=3e-3, atol=1e-6)
        strength = vx**2 / speed**2
        assert np.max(np.abs(strength - expected_vx2)[allowed]) < 0.01
        worst = max(worst, np.max(strength[~allowed]))
        # v_x + i v_y raises |n| in both bands and both valleys
        plus = (vx + ivy)**2 / speed**2
        assert np.max(np.abs(plus - expected_plus2)) < 0.03
        if length == ell:
            vx2_sum += vx**2
    forbidden[length] = worst
    energies[length] = energy
assert forbidden[ell] < 5e-3
# forbidden |v_x|^2 is a lattice correction proportional to the field
assert 3.3 < forbidden[ell] / forbidden[2 * ell] < 4.7
field_ratio = energies[ell][nmax + 1] / energies[2 * ell][nmax + 1]
assert abs(field_ratio - 2) < 5e-3
lattice_energy = energies[ell]


def lattice_weight(initial, final):
    """Integrated conductivity, full initial and empty final level."""
    i, f = nmax + initial, nmax + final
    gap = lattice_energy[f] - lattice_energy[i]
    density = 2 / (2 * np.pi * ell**2)      # two spins, one valley
    return np.pi * density * vx2_sum[f, i] / gap


def dirac_weight(n, band):
    """band = +1 intraband n->n+1, band = -1 interband -n->n+1."""
    return w1 / 4 * (np.sqrt(n + 1) + band * np.sqrt(n))


for n in range(1, nmax):
    for band in (1, -1):
        assert np.isclose(lattice_weight(band * n, n + 1),
                          dirac_weight(n, band), rtol=0.02)

# --- total weight: neutral sheet, doped sheet, zero field ---
filled = 2        # Fermi level between n = filled and n = filled + 1


def total_weight(occupation):
    """Sum over all upward transitions among levels up to filled + 1."""
    top = filled + 1
    return sum((occupation(i) - occupation(f)) * lattice_weight(i, f)
               for i in range(-top, top + 1) for f in range(i + 1, top + 1))


neutral_total = total_weight(lambda n: 1.0 if n < 0 else 0.5 * (n == 0))
doped_total = total_weight(lambda n: 1.0 if n <= filled else 0.0)
assert np.isclose(neutral_total, doped_total, rtol=0.01)

photon_limit = 2 * w1 * np.sqrt(filled + 1)
k_limit = photon_limit / (2 * speed)
radial_points, angles = 40, 24
zero_field_total = 0.0
for k in (np.arange(radial_points) + 0.5) * k_limit / radial_points:
    for phi in 2 * np.pi * np.arange(angles) / angles:
        ham = speed * k * np.array([[0, np.exp(-1j * phi)],
                                    [np.exp(1j * phi), 0]])
        e, u = np.linalg.eigh(ham)
        v_cv = u[:, 1].conj() @ (speed * np.array([[0, 1], [1, 0]])) @ u[:, 0]
        cell = k * (k_limit / radial_points) * (2 * np.pi / angles)
        zero_field_total += (4 * cell / (2 * np.pi)**2
                             * np.pi * abs(v_cv)**2 / (e[1] - e[0]))
assert np.isclose(zero_field_total, photon_limit / 4, rtol=1e-6)
assert np.isclose(zero_field_total, neutral_total, rtol=0.01)

# --- weak pulse: absorbed energy per electron, units w1 = 1 and v = 1 ---
size_b = 10
lower = np.zeros((size_b - 1, size_b))
lower[np.arange(size_b - 1), np.arange(1, size_b)] = np.sqrt(
    np.arange(1, size_b))


def off_diagonal(block):
    rows, cols = block.shape
    return np.block([[np.zeros((rows, rows)), block],
                     [block.T, np.zeros((cols, cols))]])


ham0 = off_diagonal(lower)
velocity = off_diagonal(np.eye(size_b - 1, size_b))
level, state = np.linalg.eigh(ham0)
centre = size_b - 1
amplitude, tau, dt = 0.01, 0.5, 0.005
times = np.arange(-8 * tau, 8 * tau, dt) + dt / 2
psi = state[:, [centre + 2, centre - 2]].astype(complex)
for t in times:
    potential = amplitude * np.exp(-t**2 / (2 * tau**2))
    e, u = np.linalg.eigh(ham0 + potential * velocity)
    psi = u @ (np.exp(-1j * e * dt)[:, None] * (u.T @ psi))
population = np.abs(state[:, centre + 3] @ psi)**2
electric = amplitude * times / tau**2 * np.exp(-times**2 / (2 * tau**2))
pulse_weight = []
for column, start in enumerate((centre + 2, centre - 2)):
    omega = level[centre + 3] - level[start]
    spectrum = abs(np.sum(electric * np.exp(1j * omega * times)) * dt)**2
    pulse_weight.append(np.pi * omega * population[column] / spectrum)
for value, band in zip(pulse_weight, (1, -1)):
    assert np.isclose(value, np.pi / 4 * (np.sqrt(3) + band * np.sqrt(2)),
                      rtol=5e-3)
pulse_ratio = pulse_weight[0] / pulse_weight[1]

# --- worked example ---
tesla = const.hbar / (const.e * (ell * const.angstrom)**2)
speed_si = speed * const.e * const.angstrom / const.hbar
print(f"bond length = {bond:.1f} angstrom")
print(f"hopping = {hopping:.1f} eV")
print(f"magnetic length = {ell:.1f} angstrom")
print(f"magnetic field = {tesla:.2f} T")
print(f"hbar times Dirac speed = {speed:.2f} eV angstrom")
print(f"Dirac speed = {speed_si:.3e} m/s")
print("Levels: Dirac formula, lattice")
for n in range(nmax + 1):
    print(f"  E_{n} = {dirac_energy[nmax + n]:.5f} eV, "
          f"{abs(lattice_energy[nmax + n]):.5f} eV")
print(f"lattice E_1 ratio, field B to B/4 = {field_ratio:.4f}")
print("Lattice |v_x|^2/v^2, mean of valleys")
for i, f in ((0, 1), (2, 3), (-2, 3)):
    mean = vx2_sum[nmax + f, nmax + i] / (2 * speed**2)
    print(f"  {i} -> {f}: {mean:.4f}")
print(f"largest forbidden |v_x|^2/v^2, field B = {forbidden[ell]:.2e}")
print(f"largest forbidden |v_x|^2/v^2, field B/4 = {forbidden[2*ell]:.2e}")
print("Neutral sheet: photon energy, integrated conductivity")
for m in range(nmax):
    photon = w1 * (np.sqrt(m) + np.sqrt(m + 1))
    print(f"  m = {m}: {photon:.4f} eV, {2 * dirac_weight(m, -1):.5f} eV")
print("Fermi level between n = 2 and n = 3")
print("  photon energy, W Dirac, W lattice")
for name, band in (("intraband 2 -> 3", 1), ("interband -2 -> 3", -1)):
    photon = w1 * (np.sqrt(3) - band * np.sqrt(2))
    print(f"  {name}: {photon:.4f} eV, {dirac_weight(2, band):.5f} eV, "
          f"{lattice_weight(band * 2, 3):.5f} eV")
ratio = dirac_weight(2, 1) / dirac_weight(2, -1)
lattice_ratio = lattice_weight(2, 3) / lattice_weight(-2, 3)
print(f"intraband/interband ratio, Dirac = {ratio:.3f}")
print(f"intraband/interband ratio, lattice = {lattice_ratio:.3f}")
print(f"intraband/interband ratio, pulse = {pulse_ratio:.3f}")
print("Total weight, levels up to |n| = 3")
print(f"  neutral lattice = {neutral_total:.5f} eV")
print(f"  doped lattice = {doped_total:.5f} eV")
print(f"  zero field up to {photon_limit:.4f} eV = {zero_field_total:.5f} eV")
print("all assertions hold")
```

Printed output:

```
bond length = 1.4 angstrom
hopping = 3.0 eV
magnetic length = 80.0 angstrom
magnetic field = 10.28 T
hbar times Dirac speed = 6.30 eV angstrom
Dirac speed = 9.571e+05 m/s
Levels: Dirac formula, lattice
  E_0 = 0.00000 eV, 0.00000 eV
  E_1 = 0.11137 eV, 0.11136 eV
  E_2 = 0.15750 eV, 0.15746 eV
  E_3 = 0.19290 eV, 0.19283 eV
  E_4 = 0.22274 eV, 0.22264 eV
lattice E_1 ratio, field B to B/4 = 1.9998
Lattice |v_x|^2/v^2, mean of valleys
  0 -> 1: 0.4999
  2 -> 3: 0.2496
  -2 -> 3: 0.2500
largest forbidden |v_x|^2/v^2, field B = 1.15e-04
largest forbidden |v_x|^2/v^2, field B/4 = 2.87e-05
Neutral sheet: photon energy, integrated conductivity
  m = 0: 0.1114 eV, 0.05568 eV
  m = 1: 0.2689 eV, 0.02307 eV
  m = 2: 0.3504 eV, 0.01770 eV
  m = 3: 0.4156 eV, 0.01492 eV
Fermi level between n = 2 and n = 3
  photon energy, W Dirac, W lattice
  intraband 2 -> 3: 0.0354 eV, 0.08760 eV, 0.08754 eV
  interband -2 -> 3: 0.3504 eV, 0.00885 eV, 0.00885 eV
intraband/interband ratio, Dirac = 9.899
intraband/interband ratio, lattice = 9.890
intraband/interband ratio, pulse = 9.899
Total weight, levels up to |n| = 3
  neutral lattice = 0.09647 eV
  doped lattice = 0.09641 eV
  zero field up to 0.3858 eV = 0.09645 eV
all assertions hold
```
